\section*{Finding metastable magnetic states of a d band at fixed spin moment}

\section{The decision and the single-run scheme}

A resistivity calculation for a magnetic interconnect metal must begin with a decision: which magnetic state supplies the bands? The choice fixes the exchange splitting and the density of states at the Fermi level in each spin channel, and so the phase space for scattering into d states. If the wrong state is used, no later refinement of the scattering calculation repairs it.

The simplest scheme guesses a moment, splits the bands accordingly, fills them to a common Fermi level, reads off the new moment, and repeats until nothing changes. Its result is a self-consistent state. It does not say whether another such state exists, or which of them is lower in energy. A model d band shows how these omissions arise and what cures them.

Let $D(\varepsilon)$ be the density of states per atom and per spin, positive inside the band, with five states per spin. There are $N$ d electrons per atom, $N_+$ in the majority and $N_-$ in the minority spin. The moment in Bohr magnetons is $m=N_+-N_-$, with spin $g$ factor 2, so that
\begin{equation}
N_\pm=\frac{N\pm m}{2},\qquad 0\le m\le m_{\max}=\min(N,10-N).
\end{equation}
Negative $m$ is the same state with the spins exchanged. The bands are rigid, the moment is uniform and collinear, and volume and temperature are fixed, the latter at zero. In the Stoner mean-field model exchange contributes $-Im^2/4$ per atom. Its derivatives with respect to $N_\pm$ are $\mp Im/2$, so the majority band moves down and the minority band up by $Im/2$. The exchange splitting is therefore $\Delta=Im$.

\section{Why one run is not enough}

For a trial splitting $\Delta$, let $\lambda$ be the common Fermi level and $n(\varepsilon)$ the number of states per spin below $\varepsilon$. Then
\begin{align}
N&=n(\lambda+\Delta/2)+n(\lambda-\Delta/2),\\
F(\Delta)&=n(\lambda+\Delta/2)-n(\lambda-\Delta/2),
\end{align}
and the iteration is $m'=F(Im)$. To find its response, differentiate the first line at fixed $N$. With $D_\pm=D(\lambda\pm\Delta/2)$,
\begin{equation}
D_+\left(\frac{d\lambda}{d\Delta}+\frac12\right)+D_-\left(\frac{d\lambda}{d\Delta}-\frac12\right)=0,
\end{equation}
which gives $d\lambda/d\Delta=-(D_+-D_-)/[2(D_++D_-)]$. The two brackets are then $D_-/(D_++D_-)$ and $-D_+/(D_++D_-)$. Inserting them in the derivative of $F$,
\begin{equation}
F'=D_+\frac{D_-}{D_++D_-}+D_-\frac{D_+}{D_++D_-}
=\frac{2D_+D_-}{D_++D_-}\ge0 .
\label{eq:response}
\end{equation}
A small error $\delta$ at a self-consistent moment becomes $IF'\delta$ after one step. The state attracts the iteration if $IF'<1$ and repels it if $IF'>1$.

Since $F$ never decreases, an iterate cannot jump over a self-consistent moment $m_*$: if $m>m_*$, then $F(Im)\ge F(Im_*)=m_*$. Between two neighbouring solutions $F(Im)-m$ keeps one sign, so the iterates move steadily in one direction and converge to one of the two. Each run thus ends in the basin where it began. More iterations do not help; a different start might, but the basin boundaries are unknown in advance.

\section{Fixing the moment instead}

The cure is to impose $m$ and fill each spin separately. There are then two Fermi levels, $\mu_+$ and $\mu_-$, measured in the unsplit band and defined by $n(\mu_\pm)=N_\pm$. The band energy of one spin is $\mathcal E(N_\sigma)=\int^{\mu_\sigma}\varepsilon D(\varepsilon)\,d\varepsilon$. Because $D(\mu_\sigma)\,d\mu_\sigma=dN_\sigma$, an added electron costs $d\mathcal E/dN_\sigma=\mu_\sigma D(\mu_\sigma)\,d\mu_\sigma/dN_\sigma=\mu_\sigma$. Define
\begin{align}
K(m)&=\mathcal E(N_+)+\mathcal E(N_-)-2\mathcal E(N/2),\\
E(m)&=K(m)-\tfrac14Im^2 .
\label{eq:energy}
\end{align}
$K$ is the band energy paid for the moment, and $E$ is the total energy relative to $m=0$. With $dN_\pm/dm=\pm\frac12$ and $h(m)=\mu_+-\mu_-$,
\begin{equation}
\frac{dK}{dm}=\frac h2,\qquad \frac{dE}{dm}=\frac{h(m)-Im}{2}.
\label{eq:slope}
\end{equation}
An interior stationary point obeys $\mu_+-\mu_-=Im$, or $\mu_+-Im/2=\mu_-+Im/2$. These are the Fermi levels of the two shifted bands, so the condition says that they coincide. Stationary energy and self-consistent splitting are the same condition.

The curvature follows from $d\mu_\pm/dm=\pm1/(2D_\pm)$:
\begin{equation}
\frac{d^2E}{dm^2}=\frac14\left(\frac1{D_+}+\frac1{D_-}\right)-\frac I2
=\frac12\left(\frac1{F'}-I\right).
\label{eq:curv}
\end{equation}
The second form uses Eq.~\eqref{eq:response}. Positive curvature is thus the same condition as $IF'<1$: strict minima attract the undamped iteration and strict maxima repel it. At $m=0$, where $D_+=D_-=D(E_F)$, stability requires $ID(E_F)<1$. This is the Stoner criterion. It tests the neighbourhood of $m=0$ and says nothing about a minimum at large moment.

The iteration also never raises the energy. $K$ is convex because $h$ increases with $m$, and $m'$ minimizes $K(x)-Imx/2$ over the allowed moments $x$. Hence $K(m')-Imm'/2\le K(m)-Im^2/2$. Writing $m'^2=2mm'-m^2+(m'-m)^2$,
\begin{align}
E(m')&=K(m')-\frac{Imm'}2+\frac{Im^2}4-\frac{I(m'-m)^2}4\nonumber\\
&\le E(m)-\frac{I(m'-m)^2}{4}.
\end{align}
A run therefore slides downhill and stops in the valley it started in. These convergence results belong to the rigid band. In a first-principles calculation the charge density also relaxes and is mixed between steps, so convergence there depends on the mixing as well. The slope rule survives in a variational calculation at fixed $N_\pm$: the Fermi levels, now including exchange, are the multipliers of the two constraints, and the slope is half their difference.

\section{Comparing the right energies}

Once two states are known, it is tempting to rank them by their sums of occupied eigenvalues. The shifts contribute $-(Im/2)(N_+-N_-)=-Im^2/2$ to that sum, while the exchange energy is $-Im^2/4$. The pair interaction has been counted twice, and
\begin{equation}
E=\sum_{\rm occ}\varepsilon_{\rm shifted}-\sum_{\rm occ}\varepsilon_{m=0}+\frac{Im^2}{4}.
\end{equation}
In the example below the omitted term would be 1.145 eV per atom, against an energy difference of 0.022 eV. The ranking would be wrong.

\section{A search that does not step over a state}

Tabulating $E(m)$ on a coarse grid brings a new failure: a shallow minimum may fit between two grid points. The slope offers a safer test because $h$ is nondecreasing. For every $m$ in $[a,b]$,
\begin{equation}
h(a)-Ib\le h(m)-Im\le h(b)-Ia .
\end{equation}
If the left side is positive or the right side negative, the interval holds no stationary point and can be discarded. This leads to the following scheme.
\begin{enumerate}
\item Start from $[0,m_{\max}]$. Halve each interval, discard the halves excluded by the bounds, and repeat down to the chosen width.
\item Join adjacent survivors. If a group holds a single root, a change of $h-Im$ from negative to positive across it marks a minimum, the reverse a maximum. Refine that root.
\item Treat $m=0$ by symmetry: it is a minimum if the slope just above it is positive.
\item Examine $m_{\max}$ separately. If $h(m_{\max})<Im_{\max}$, the energy still falls on reaching the end, and the saturated state is a minimum although its slope is not zero.
\item Compare $E$ at all minima. Those above the lowest are metastable within the model.
\end{enumerate}
The last interior group in step 2 must not touch $m_{\max}$; if it does, the onset of saturation needs separate treatment. No interval holding a root is ever discarded, but neighbouring roots can end in the same group. An interval of width $w$ is discarded only if $|h-Im|$ exceeds $Iw$ at one of its ends, so two roots stay joined when the mismatch between them is smaller than this. Near the onset of a new minimum, such roots can be many widths apart. A group without a change of sign may hold two roots or none and must be reported as unresolved. A group with a change of sign may hold three roots, of which the refinement finds only one, and the group at $m=0$ can hide further roots in the same way. The root is certainly single if the curvature in Eq.~\eqref{eq:curv} keeps one sign across the group. Otherwise the search should be repeated with more halvings, which can separate distinct roots. In a first-principles calculation $h$ need not be monotonic, and the exclusion test loses its proof.

\section{When a metastable state exists}

The electrons that distinguish the two spins occupy the energies between the two Fermi levels, so $m=\int_{\mu_-}^{\mu_+}D\,d\varepsilon$. Hence $\bar D(m)=m/h(m)$ is the mean density of states in that window, and Eq.~\eqref{eq:slope} becomes
\begin{equation}
\frac{dE}{dm}=\frac m2\left[\frac1{\bar D(m)}-I\right].
\label{eq:average}
\end{equation}
For a flat band $\bar D=D_0$ and $E=(1/D_0-I)m^2/4$. The minimum is then at $m=0$ or at saturation, never at both; at $ID_0=1$ all moments are degenerate. Coexistence needs structure in $D$. If $E_F$ lies in a valley, a growing moment brings the neighbouring peaks into the window, $\bar D$ rises, and the slope can change sign. Three values of $I$ organize the result:
\begin{equation}
I_1=\frac1{\max\bar D},\qquad I_c=\min_{m>0}\frac{4K}{m^2},\qquad I_2=\frac1{D(E_F)} .
\end{equation}
Below $I_1$ the slope is positive at every $m>0$, and $m=0$ is the sole minimum. Above $I_c$ some moment has negative energy. Below $I_2$ the state $m=0$ is locally stable. Since $K=\frac12\int_0^m x/\bar D(x)\,dx\ge m^2/(4\max\bar D)$, and since $4K/m^2\to I_2$ as $m\to0$, the order is $I_1\le I_c\le I_2$. When the three differ, a magnetic state is metastable for $I_1<I<I_c$, and the nonmagnetic state is metastable for $I_c<I<I_2$.

\section{A band with a valley at the Fermi level}

Take $D$ linear between the values 0, 1.0, 0.82, 1.6, 0.8, 1.5 and 0 per eV at the energies $-4$, $-3$, $-1.5$, $-0.5$, 0, 0.5 and 1.5 eV. With $N=7.35$ the nonmagnetic Fermi level lies at the valley, $E_F=0$, and $m_{\max}=2.65\,\mu_B$. Choose $I=0.83$ eV. Then $ID(E_F)=0.83\times0.8=0.664$, and the nonmagnetic state is locally stable.

At $m=1.0\,\mu_B$ the Fermi levels differ by $h=0.884$ eV while $Im=0.830$ eV, so the energy is rising. At $m=2.0$ the values are 1.609 and 1.660 eV, and it is falling; at 2.5 they are 2.141 and 2.075 eV, and it rises again. A maximum and a minimum must lie between. The search places the maximum at $1.324\,\mu_B$, at 39.5 meV per atom, and the minimum at $2.349\,\mu_B$, at 21.6 meV. The magnetic state is metastable, with a barrier of $39.5-21.6=17.9$ meV per atom towards $m=0$.

At this minimum $\mu_+=1.052$ and $\mu_-=-0.898$ eV. Their difference, 1.950 eV, agrees with $Im=0.83\times2.349=1.950$ eV. The densities of states are $D_+=0.672$ and $D_-=1.290$ per eV, whence
\begin{align}
IF'&=0.83\times\frac{2(0.672)(1.290)}{0.672+1.290}=0.733,\\
E''&=\frac14\left(\frac1{0.672}+\frac1{1.290}\right)-\frac{0.83}{2}
=0.151\ {\rm eV}/\mu_B^2 .
\end{align}
Each late iteration removes about 27\% of the remaining error. Runs started $0.05\,\mu_B$ below and above the maximum end at 0 and at $2.349\,\mu_B$. Both are converged, and neither reveals the other.

The choice matters for transport. In a golden-rule estimate with equal matrix elements and no spin flip, scattering into d states is proportional to $D_\pm$. The rates are equal in the nonmagnetic state but differ by a factor $1.290/0.672=1.9$ between the spins in the magnetic one. This ratio is not a resistivity, which also needs the s electrons, their velocities and the scatterers.

\subsection{Changing the exchange strength}

With the band and $N$ held fixed, $I_1=0.802$, $I_c=0.845$ and $I_2=1.250$ eV. The chosen $I$ lies between the first two, as it must for a metastable magnetic state. Just 0.1 meV above $I_1$ the interval search finds two minima, whereas energies tabulated every $0.25\,\mu_B$ from 0 to $2.5\,\mu_B$ rise throughout and show one.

At $I=0.88$ eV the magnetic minimum, at $2.577\,\mu_B$, lies 55.6 meV below $m=0$. At $I=1.00$ eV the minimum is the saturated end, $2.650\,\mu_B$, at $-264$ meV. The majority band is then full and the self-consistent Fermi level lies above its top. The nonmagnetic state is still locally stable, since $ID(E_F)=0.80$. A run started from a small enough moment would report a nonmagnetic metal and miss 264 meV per atom. At $I=1.30$ eV, where $ID(E_F)=1.04$, any nonzero start escapes from $m=0$; a start at exactly zero still stays there by symmetry.

\subsection{Switching by a field}

A field $B$ along the moment adds $-\mu_BBm$ to the energy, so stationary states obey $dE/dm=\mu_BB$. The nonmagnetic valley disappears when $\mu_BB$ exceeds the largest slope before the barrier. At $m=0.5$ the slope is $(0.505-0.415)/2=0.045$ eV per $\mu_B$; the maximum, at $0.542\,\mu_B$, corresponds to 784 T. Once past the barrier, the model stays magnetic when the field is removed. The reverse transition needs $-452$ T. Just beyond it the moment falls into the small-moment valley on the negative side, which is itself metastable against the reversed high-spin state. Both fields are far above the roughly 100 T reached by non-destructive pulsed magnets. The two valleys already have equal energy at about 159 T, and this equal-energy field falls to zero as $I$ approaches $I_c$. A real first-order transition can nucleate near that field, so 784 and $-452$ T are outer bounds on the hysteresis and not the switching fields of a material. These are stability limits for a uniform change of moment size. They are not coercive fields, which concern the reversal of a moment's direction.

\section{Two starts can still miss a state}

One might run the iteration from zero and from the largest moment and compare the results. A symmetric band with $N=5$ and $I=1.3$ eV defeats this. For positive energies let $D$ be linear between 0.4, 0.4, 2.5, 0.4, 0.4, 4.0, 0.4 and 0.4 per eV at 0, 0.3, 0.4, 0.5, 1.0, 1.2, 1.4 and 3.925 eV, and reflect it about zero. By symmetry $\mu_\pm=\pm x$, $h=2x$ and $m=2q$, where $q$ is the number of states per spin between 0 and $x$. Self-consistency is then $x=Iq$.

On the plateau between 0.5 and 1.0 eV, $q=0.41+0.4(x-0.5)=0.21+0.4x$. Inserting $x=1.3q$ gives $q=0.21/0.48=0.4375$, or $m=0.875\,\mu_B$. Above 1.4 eV, $q=1.49+0.4(x-1.4)=0.93+0.4x$ gives $q=0.93/0.48=1.9375$, or $m=3.875\,\mu_B$. On both plateaus $IF'=1.3\times0.4=0.52<1$, so both states are minima, as is $m=0$.

The search finds these three minima, separated by maxima at 0.662 and $1.777\,\mu_B$. The energies of the minima are 0, 48.6 and $-446.4$ meV per atom. A start at zero stays there, and a start at $5\,\mu_B$ ends in the high-spin state. The low-spin state is reached only from between the maxima. Its barrier towards $m=0$ is $53.3-48.6=4.7$ meV per atom.

\section{How far the ranking can be trusted}

The first band, 5.5 eV wide with $I$ somewhat below 1 eV, is in the rough range of 3d transition metals. Its valley was chosen to produce coexistence and represents no particular metal. The small energy difference makes the ranking delicate. A 1\% change of $I$ shifts the magnetic energy by 11.5 meV at fixed moment. Raising $I$ by 1.8\%, to $I_c$, equalizes the states; lowering it by 3.4\%, to $I_1$, removes the magnetic one.

Among the assumptions whose effect is estimated here, fixed volume matters most. If the band width varies as $V^{-5/3}$, a common approximation for d bands, expansion lowers $K$. With $v$ the volume relative to nonmagnetic equilibrium, $B_0$ the bulk modulus and $V_0$ the atomic volume,
\begin{equation}
E(m,v)=v^{-5/3}K(m)-\frac{Im^2}4+\frac{B_0V_0}{2}(v-1)^2 .
\end{equation}
At a common volume the elastic term cancels from the comparison, and the states are equal when $v^{-5/3}I_c=I$. This gives $v=(0.845/0.830)^{3/5}=1.011$: an expansion of 1.1\% suffices. If the magnetic state alone relaxes its volume, with its moment held at $2.349\,\mu_B$ and with rough values of 170 GPa and 11.5 \AA$^3$, for which $B_0V_0=12.2$ eV, its energy falls from 21.6 to $-91$ meV per atom and the order reverses. The accompanying expansion is 11.8\%. This state is not stationary in $m$: with moment and volume both free, the model runs to saturation at $2.65\,\mu_B$, an expansion of 14\% and $-139$ meV per atom. Such expansions are too large for harmonic elasticity and constant $I$ to be dependable, so the figures indicate the size of the effect and are no prediction. A line held by its surroundings can still relax in directions that are not clamped. A real calculation should therefore repeat the fixed-moment search at several volumes, or at the strain of the film.

Temperature also acts through the volume. A Debye--Gr\"uneisen estimate with a Gr\"uneisen parameter near 2, a Debye temperature near 450 K and $B_0V_0=12.2$ eV gives a free expansion of about 1\% between 0 and 400 K, as large as the 1.1\% that equalizes the two states. The remaining corrections are smaller or of another kind. At 400 K, a hot operating temperature, electronic excitations change the free-energy difference between the magnetic and nonmagnetic states by $-0.5$ meV per atom at fixed moment. The output line headed ``Thermal change'' gives this free-energy change, not a change of internal energy. For a rough spin-orbit strength $\xi=0.06$ eV, the second-order scale $\xi^2/\Delta$ is about 2 meV. However, $k_BT=34$ meV exceeds the barrier of 17.9 meV per atom out of the magnetic state and is close to the 39.5 meV out of the nonmagnetic one. A coherent change of many atoms costs many such barriers, but local fluctuations of the moment may be strong, and the uniform mean-field state does not describe them. Nor does the search cover antiferromagnetic or noncollinear states, or hybridization with sp electrons. ``Metastable'' here means stable against a uniform change of moment at fixed volume; stability against those other changes needs its own calculation. The numerical output below gives the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
Band knots, energy (eV): [-4.0, -3.0, -1.5, -0.5, 0.0, 0.5, 1.5]
Band knots, D (states/eV/atom/spin): [0.0, 1.0, 0.82, 1.6, 0.8, 1.5, 0.0]
N = 7.35 electrons/atom; I = 0.83 eV; m_max = 2.65 mu_B
Fermi level at m=0: -0.0000 eV; D = 0.800 /eV/spin
I*D at m=0: 0.664
FSM table: m (mu_B), mu_up-mu_dn (eV), I*m (eV), K (eV), E (meV)
  0.5  0.5054  0.4150  0.0672  15.33
  1.0  0.8842  0.8300  0.2426  35.10
  1.5  1.2204  1.2450  0.5053  38.41
  2.0  1.6092  1.6600  0.8574  27.37
  2.5  2.1410  2.0750  1.3207  23.81
Maximum: m = 1.3239 mu_B, E = 39.54 meV/atom
Metastable: m = 2.3491 mu_B, E = 21.63 meV/atom
Barrier from metastable state: 17.92 meV/atom
Metastable mu_up, mu_dn: 1.0521, -0.8976 eV
Metastable exchange splitting: 1.9498 eV
Metastable D_up, D_dn: 0.6718, 1.2898 /eV
Metastable curvature E'': 0.1509 eV/mu_B^2
Convergence factor at metastable state: 0.7333
SCF start 1.2739 -> end 0.0000 mu_B, 69 iterations
SCF start 1.3739 -> end 2.3491 mu_B, 86 iterations
Switching field up: 784 T at m = 0.542 mu_B
Switching field down: -452 T at m = 1.916 mu_B
Magnetic minimum appears: I = 0.8022 eV, m = 1.841 mu_B
Equal energies: I = 0.8450 eV, m = 2.446 mu_B
Nonmagnetic minimum vanishes: I = 1.2500 eV
Minima for other I: moment (mu_B) : energy (meV/atom)
  I = 0.78 eV -> 0.000 : 0.0
  I = 0.88 eV -> 0.000 : 0.0; 2.577 : -55.6
  I = 1.00 eV -> 0.000 : 0.0; 2.650 : -264.2
  I = 1.30 eV -> 2.650 : -790.9
Second band, half energies (eV): [0.0, 0.3, 0.4, 0.5, 1.0, 1.2, 1.4, 3.925]
Second band, half D (/eV/spin): [0.4, 0.4, 2.5, 0.4, 0.4, 4.0, 0.4, 0.4]
Second band: N = 5.0, I = 1.3 eV; stationary m (mu_B), E (meV):
  min 0.0000  0.00
  max 0.6618  53.27
  min 0.8750  48.56
  max 1.7771  153.12
  min 3.8750  -446.44
Temperature 400 K: kT = 34.47 meV
Thermal change of E(meta)-E(0): -0.478 meV/atom
Energy shift for 1% change of I: 11.45 meV/atom
Spin-orbit xi = 0.06 eV (rough); xi^2/splitting = 1.85 meV
Rough bulk modulus 170 GPa, atomic volume 11.5 A^3; product 12.20 eV
Volume increase that equalizes the minima: 1.08 %
Relaxed at fixed m: volume +11.8 %, E = -91.3 meV/atom
\end{verbatim}
